# How the Molybdate–Heptamolybdate Boundary Moves with Total Molybdenum: a program that tests the result

```python
# Result under test: for 7 MoO4(2-) + 8 H(+) = Mo7O24(6-) + 4 H2O in ideal
# solution, the pH at equal Mo-atom populations is
#     pH_half = [log10 K + 6 log10 C - log10(64/7)] / 8,
# and therefore rises by 0.75 per decade of C.
# C: total Mo atoms, mol/L; K: equilibrium constant (standard state 1 mol/L);
# f: fraction of Mo atoms in the polymer; p, q: monomers and protons consumed.
# Equilibrium constants and enthalpy are rough, rounded typical values.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

LN10 = math.log(10.0)
LOG_K = 53.0
LOG_K_OCTA = 71.0
MONO_STEPS = (3.6, 3.7)      # log10 stepwise protonation constants
HEPTA_STEPS = (4.5, 3.5)
C_EX = 0.1
T_ROOM, T_BATH = 298.15, 323.15
ENTHALPY = -230e3            # J per mole of heptamolybdate formed
EPS_WATER = 78.4
K_WATER = 1e-14


def polymer_fraction(pH, C, p=7, q=8, log_k=LOG_K):
    """Minimise the ideal-solution free energy at fixed pH and total Mo."""
    def energy(f):
        mono, poly = (1 - f) * C, f * C / p
        return (mono * (math.log(mono) - 1)
                + poly * (math.log(poly) - 1 - LN10 * (log_k - q * pH))) / C
    return minimize_scalar(energy, bounds=(1e-10, 1 - 1e-10),
                           method="bounded", options={"xatol": 1e-11}).x


def boundary_numeric(C, f=0.5, p=7, q=8, log_k=LOG_K):
    return brentq(lambda x: polymer_fraction(x, C, p, q, log_k) - f, 2.5, 9)


def boundary_formula(C):
    return (LOG_K + 6 * math.log10(C) - math.log10(64 / 7)) / 8


# Boundary and its slope, from free-energy minimisation
concentrations = [1.0, 0.1, 0.01, 0.001]
ideal = [boundary_numeric(C) for C in concentrations]
for C, value in zip(concentrations, ideal):
    assert abs(value - boundary_formula(C)) < 1e-5
slope = np.polyfit(np.log10(concentrations), ideal, 1)[0]
assert abs(slope - 0.75) < 1e-5
octa = [boundary_numeric(C, p=8, q=12, log_k=LOG_K_OCTA) for C in (0.1, 0.01)]
octa_slope = octa[0] - octa[1]
assert abs(octa_slope - 7 / 12) < 1e-5
octa_formula = (LOG_K_OCTA + 7 * math.log10(C_EX / 2) + math.log10(8)) / 12
assert abs(octa[0] - octa_formula) < 1e-5

# Other fractions, equal ion numbers, sharpness
pH_ex = ideal[1]
pH_10, pH_90 = boundary_numeric(C_EX, 0.1), boundary_numeric(C_EX, 0.9)
width = pH_10 - pH_90
width_dilute = boundary_numeric(0.01, 0.1) - boundary_numeric(0.01, 0.9)
assert abs(width - math.log10(9)) < 1e-5
assert abs(width_dilute - math.log10(9)) < 1e-5
for f in (0.1, 0.3, 0.9):
    rhs = LOG_K + 6 * math.log10(C_EX) + math.log10(7 * (1 - f)**7 / f)
    assert abs(boundary_numeric(C_EX, f) - rhs / 8) < 1e-5
    rise = boundary_numeric(0.1, f) - boundary_numeric(0.01, f)
    assert abs(rise - 0.75) < 1e-5


def ion_number_difference(pH):
    f = polymer_fraction(pH, C_EX)
    return f / 7 - (1 - f)


pH_ions = brentq(ion_number_difference, 3, 8)
assert abs(pH_ions - (LOG_K + 6 * math.log10(C_EX / 8)) / 8) < 1e-5
step = 0.01
steepness = (polymer_fraction(pH_ex + step, C_EX)
             - polymer_fraction(pH_ex - step, C_EX)) / (2 * step)
assert abs(steepness + LN10 / 2) < 1e-3


# Protonated members of both families
def protonation(pH, steps):
    weights = [1.0]
    for log_step in steps:
        weights.append(weights[-1] * 10**(log_step - pH))
    total = sum(weights)
    return total, sum(i * w for i, w in enumerate(weights)) / total


def family_share(pH, C):
    p1 = protonation(pH, MONO_STEPS)[0]
    p7 = protonation(pH, HEPTA_STEPS)[0]
    factor = 7 * p7 * 10**(LOG_K - 8 * pH)

    def balance(log_m):
        m = 10**log_m
        return math.log((p1 * m + factor * m**7) / C)
    m = 10**brentq(balance, -14, math.log10(C) + 0.01)
    return factor * m**7 / C


def family_boundary(C):
    center = boundary_formula(C)
    return brentq(lambda x: family_share(x, C) - 0.5,
                  center - 0.3, center + 0.5)


def log_c_boundary(pH):
    p1 = protonation(pH, MONO_STEPS)[0]
    p7 = protonation(pH, HEPTA_STEPS)[0]
    return (8 * pH - LOG_K + math.log10(64 / 7)
            + 7 * math.log10(p1) - math.log10(p7)) / 6


family_rows = []
for C in concentrations:
    x = family_boundary(C)
    n1 = protonation(x, MONO_STEPS)[1]
    n7 = protonation(x, HEPTA_STEPS)[1]
    local = (family_boundary(C * 10**0.01)
             - family_boundary(C * 10**-0.01)) / 0.02
    assert abs(local - 6 / (8 + n7 - 7 * n1)) < 1e-3
    assert abs(log_c_boundary(x) - math.log10(C)) < 1e-8
    family_rows.append((x, n1, n7, local))

minimum = minimize_scalar(log_c_boundary, bounds=(2, 6), method="bounded",
                          options={"xatol": 1e-9})
C_floor, pH_floor = 10**minimum.fun, minimum.x
scan = np.linspace(1.5, 7, 551)
share_below = max(family_share(x, 0.9 * C_floor) for x in scan)
share_above = max(family_share(x, 1.1 * C_floor) for x in scan)
assert share_below < 0.5 < share_above
n1_floor = protonation(pH_floor, MONO_STEPS)[1]
n7_floor = protonation(pH_floor, HEPTA_STEPS)[1]
assert abs(8 + n7_floor - 7 * n1_floor) < 1e-4


# Octamolybdate estimated at the composition found without it
def octa_share(pH, C):
    mono = C / (2 * protonation(pH, MONO_STEPS)[0])
    return 8 * 10**(LOG_K_OCTA - 12 * pH) * mono**8 / C


octa_ex = octa_share(family_rows[1][0], C_EX)
octa_floor = octa_share(pH_floor, C_floor)


# Acid demand from charge balance, with free H+ and OH- retained
acid = 4 * C_EX / 7


def charge(pH):
    f = polymer_fraction(pH, C_EX)
    return (2 * C_EX + 10**-pH - K_WATER * 10**pH - acid
            - 2 * (1 - f) * C_EX - 6 * f * C_EX / 7)


pH_titrated = brentq(charge, 4, 8)
assert abs(polymer_fraction(pH_titrated, C_EX) - 0.5) < 1e-4

# Davies estimate without a constant background salt
debye_a = (sc.e**3 * math.sqrt(2000 * sc.N_A)
           / (8 * math.pi * LN10
              * (sc.epsilon_0 * EPS_WATER * sc.k * T_ROOM)**1.5))


def davies_term(I):
    return math.sqrt(I) / (1 + math.sqrt(I)) - 0.3 * I


def composition(f, C):
    mono, poly = (1 - f) * C, f * C / 7
    chloride = 2 * C - 2 * mono - 6 * poly
    I = 0.5 * (2 * C + 4 * mono + 36 * poly + chloride)
    return mono, poly, I


def davies_fraction(pH, C):
    def residual(f):
        mono, poly, I = composition(f, C)
        g = debye_a * davies_term(I)
        log_a1 = math.log10(mono) - 4 * g
        log_a7 = math.log10(poly) - 36 * g
        return log_a7 - 7 * log_a1 - LOG_K + 8 * pH
    return brentq(residual, 1e-14, 1 - 1e-10)


davies_rows = []
for C in (0.1, 0.01):
    x = brentq(lambda y: davies_fraction(y, C) - 0.5,
               boundary_formula(C) - 0.5, boundary_formula(C) + 0.7)
    I = composition(0.5, C)[2]
    assert abs(I - 25 * C / 7) < 1e-12
    predicted = boundary_formula(C) + debye_a * davies_term(25 * C / 7)
    assert abs(x - predicted) < 1e-7
    davies_rows.append((C, I, x))
davies_slope = davies_rows[0][2] - davies_rows[1][2]

# Heating: integrate van 't Hoff, then locate the boundary again
delta_log_k = quad(lambda T: ENTHALPY / (LN10 * sc.R * T**2),
                   T_ROOM, T_BATH)[0]
closed = ENTHALPY / (LN10 * sc.R) * (1 / T_ROOM - 1 / T_BATH)
assert abs(delta_log_k - closed) < 1e-8
hot = [boundary_numeric(C, log_k=LOG_K + delta_log_k) for C in (0.1, 0.01)]
assert abs(hot[0] - pH_ex - closed / 8) < 1e-5
assert abs(hot[0] - hot[1] - 0.75) < 1e-5

print(f"log10 K, heptamolybdate (rough input): {LOG_K:.1f}")
print(f"log10 K, octamolybdate (rough input): {LOG_K_OCTA:.1f}")
print("log10 monomer protonation steps (rough input):", *MONO_STEPS)
print("log10 heptamer protonation steps (rough input):", *HEPTA_STEPS)
print(f"Example total Mo: {C_EX:.3f} mol/L")
print(f"Monomer at half conversion: {C_EX / 2:.5f} mol/L")
print(f"Heptamer at half conversion: {C_EX / 14:.5f} mol/L")
print(f"log10(64/7): {math.log10(64 / 7):.4f}")
for C, x in zip(concentrations, ideal):
    print(f"Ideal boundary at {C:g} mol/L Mo: pH {x:.3f}")
print(f"Ideal slope: {slope:.4f} pH per decade")
print(f"Octamolybdate two-species slope: {octa_slope:.4f} pH per decade")
print(f"Octamolybdate two-species boundary, 0.1 mol/L: pH {octa[0]:.3f}")
print(f"Equal ion numbers, 0.1 mol/L Mo: pH {pH_ions:.3f}")
print(f"10 percent heptamer atoms, 0.1 mol/L Mo: pH {pH_10:.3f}")
print(f"90 percent heptamer atoms, 0.1 mol/L Mo: pH {pH_90:.3f}")
print(f"Width from 10 to 90 percent: {width:.4f} pH")
print(f"df/dpH at half conversion: {steepness:.3f} per pH")
for C, row in zip(concentrations, family_rows):
    print(f"With protonation, {C:g} mol/L: pH {row[0]:.3f}, "
          f"n1 {row[1]:.4f}, n7 {row[2]:.4f}, slope {row[3]:.3f}")
print(f"Lowest total Mo for half heptamer: {C_floor:.3e} mol/L")
print(f"pH at that limit: {pH_floor:.3f}")
print(f"n1 and n7 at that limit: {n1_floor:.3f}, {n7_floor:.3f}")
print(f"Largest heptamer share at 0.9 of limit: {share_below:.3f}")
print(f"Largest heptamer share at 1.1 of limit: {share_above:.3f}")
print(f"Estimated octamer atom share, 0.1 mol/L: {octa_ex:.2e}")
print(f"Estimated octamer atom share at limit: {octa_floor:.2e}")
print(f"Acid for half conversion, 0.1 mol/L Mo: {acid:.4f} mol/L")
print(f"Water relative permittivity (input): {EPS_WATER:.1f}")
print(f"Debye-Hueckel A at 25 C: {debye_a:.4f} (L/mol)^0.5")
for C, I, x in davies_rows:
    print(f"Davies, {C:g} mol/L Mo: I {I:.4f} mol/L, pH {x:.3f}, "
          f"shift {x - boundary_formula(C):.3f}")
print(f"Davies rise from 0.01 to 0.1 mol/L: {davies_slope:.3f} pH")
print(f"Reaction enthalpy (rough input): {ENTHALPY / 1000:.0f} kJ/mol")
print(f"Temperatures compared: {T_ROOM:.2f} and {T_BATH:.2f} K")
print(f"Change of log10 K on heating: {delta_log_k:.3f}")
print(f"Ideal boundary after heating, 0.1 mol/L: pH {hot[0]:.3f}")
print(f"Boundary shift on heating: {hot[0] - pH_ex:.3f} pH")
print(f"Slope after heating: {hot[0] - hot[1]:.4f} pH per decade")
print("finished without a failed check")
```

Printed output:

```
log10 K, heptamolybdate (rough input): 53.0
log10 K, octamolybdate (rough input): 71.0
log10 monomer protonation steps (rough input): 3.6 3.7
log10 heptamer protonation steps (rough input): 4.5 3.5
Example total Mo: 0.100 mol/L
Monomer at half conversion: 0.05000 mol/L
Heptamer at half conversion: 0.00714 mol/L
log10(64/7): 0.9611
Ideal boundary at 1 mol/L Mo: pH 6.505
Ideal boundary at 0.1 mol/L Mo: pH 5.755
Ideal boundary at 0.01 mol/L Mo: pH 5.005
Ideal boundary at 0.001 mol/L Mo: pH 4.255
Ideal slope: 0.7500 pH per decade
Octamolybdate two-species slope: 0.5833 pH per decade
Octamolybdate two-species boundary, 0.1 mol/L: pH 5.233
Equal ion numbers, 0.1 mol/L Mo: pH 5.198
10 percent heptamer atoms, 0.1 mol/L Mo: pH 6.066
90 percent heptamer atoms, 0.1 mol/L Mo: pH 5.111
Width from 10 to 90 percent: 0.9542 pH
df/dpH at half conversion: -1.151 per pH
With protonation, 1 mol/L: pH 6.505, n1 0.0012, n7 0.0098, slope 0.750
With protonation, 0.1 mol/L: pH 5.755, n1 0.0071, n7 0.0532, slope 0.750
With protonation, 0.01 mol/L: pH 5.005, n1 0.0416, n7 0.2513, slope 0.754
With protonation, 0.001 mol/L: pH 4.215, n1 0.2968, n7 0.8094, slope 0.891
Lowest total Mo for half heptamer: 3.171e-04 mol/L
pH at that limit: 3.415
n1 and n7 at that limit: 1.356, 1.494
Largest heptamer share at 0.9 of limit: 0.459
Largest heptamer share at 1.1 of limit: 0.535
Estimated octamer atom share, 0.1 mol/L: 2.56e-07
Estimated octamer atom share at limit: 1.29e-02
Acid for half conversion, 0.1 mol/L Mo: 0.0571 mol/L
Water relative permittivity (input): 78.4
Debye-Hueckel A at 25 C: 0.5106 (L/mol)^0.5
Davies, 0.1 mol/L Mo: I 0.3571 mol/L, pH 5.891, shift 0.136
Davies, 0.01 mol/L Mo: I 0.0357 mol/L, pH 5.081, shift 0.076
Davies rise from 0.01 to 0.1 mol/L: 0.811 pH
Reaction enthalpy (rough input): -230 kJ/mol
Temperatures compared: 298.15 and 323.15 K
Change of log10 K on heating: -3.117
Ideal boundary after heating, 0.1 mol/L: pH 5.365
Boundary shift on heating: -0.390 pH
Slope after heating: 0.7500 pH per decade
finished without a failed check
```
